# Mott-Hubbard and charge-transfer gaps from a metal-oxygen cluster without hybridization: verification in Python

```python
"""
Result under test: a metal-oxygen cluster without hybridization has charge gap
    E(N+1) + E(N-1) - 2 E(N) = max(0, min(U, Delta)).
U      cost of d^n + d^n -> d^(n+1) + d^(n-1)
Delta  cost of moving one ligand electron into the d shell, d^n -> d^(n+1) L
T      metal-ligand hybridization amplitude (zero in the result itself)
F      number of active d spin-orbitals, each with one ligand partner
W_d, W_p  full widths of the d and p bands
All energies are in eV.
"""
import itertools
import numpy as np
from scipy import constants as const


def lowest_state(states, hops, diagonal):
    """Ground energy and vector; occupations are stored as bits."""
    index = {s: i for i, s in enumerate(states)}
    H = np.zeros((len(states), len(states)))
    for s, i in index.items():
        H[i, i] = diagonal(s)
        for a, b, amplitude in hops:
            if amplitude != 0 and (s >> b) & 1 and not (s >> a) & 1:
                lo, hi = min(a, b), max(a, b)
                between = (s >> (lo + 1)) & ((1 << (hi - lo - 1)) - 1)
                sign = -1 if bin(between).count("1") % 2 else 1
                H[index[s ^ (1 << a) ^ (1 << b)], i] += sign * amplitude
    energies, vectors = np.linalg.eigh(H)
    return energies[0], vectors[:, 0]


def occupations(n_orbitals, n_electrons):
    return [sum(1 << j for j in c)
            for c in itertools.combinations(range(n_orbitals), n_electrons)]


def cluster(F, n, U, delta, T, eps_p=-3.0):
    """Charge gap and weight of d^(n-1) in the state with one electron removed."""
    eps_d = delta + eps_p - n * U
    d_mask = (1 << F) - 1
    hops = [(f, F + f, T) for f in range(F)] + [(F + f, f, T) for f in range(F)]
    energy, weight = {}, None
    for q in (-1, 0, 1):
        N = n + F + q
        states = occupations(2 * F, N)

        def diagonal(s):
            nd = bin(s & d_mask).count("1")
            return eps_d * nd + U * nd * (nd - 1) / 2 + eps_p * (N - nd)

        energy[q], vector = lowest_state(states, hops, diagonal)
        if q == -1:
            weight = sum(v * v for s, v in zip(states, vector)
                         if bin(s & d_mask).count("1") == n - 1)
    return energy[1] + energy[-1] - 2 * energy[0], weight


def second_order_gap(F, n, U, delta, T):
    k = F - n
    common = -(k - 1) * T**2 / (U + delta)
    if delta < U:
        return delta + common - (k + 1) * T**2 / (U - delta)
    return U + common - (k + 1) * T**2 / (delta - U) + 2 * k * T**2 / delta


def ring_energy(L, n_up, n_down, t, U, eps_d):
    """Ground energy of a Hubbard ring of d sites."""
    states = [u | (v << L) for u in occupations(L, n_up)
              for v in occupations(L, n_down)]
    hops = []
    for spin in (0, L):
        for j in range(L):
            a, b = spin + j, spin + (j + 1) % L
            hops += [(a, b, -t), (b, a, -t)]

    def diagonal(s):
        double = bin(s & (s >> L) & ((1 << L) - 1)).count("1")
        return eps_d * (n_up + n_down) + U * double

    return lowest_state(states, hops, diagonal)[0]


def polarized_edges(U, delta, W_d, W_p, L=6, eps_p=-3.0):
    """Lowest addition level, highest d and p removal levels, from diagonalization."""
    eps_d, t = delta + eps_p - U, W_d / 4
    reference = ring_energy(L, L, 0, t, U, eps_d)
    addition = ring_energy(L, L, 1, t, U, eps_d) - reference
    d_top = reference - ring_energy(L, L - 1, 0, t, U, eps_d)
    shift = np.roll(np.eye(L), 1, axis=0)
    p_matrix = eps_p * np.eye(L) - W_p / 4 * (shift + shift.T)
    return addition, d_top, np.linalg.eigvalsh(p_matrix)[-1]


def band_gap_formula(U, delta, W_d, W_p):
    return min(U - W_d, delta - (W_d + W_p) / 2)


# General convex shell energies: enumerate every configuration.
rng = np.random.default_rng(7)
kinds = set()
for trial in range(300):
    steps = np.cumsum(rng.uniform(0.5, 9.0, 10))
    E_d = np.concatenate(([0.0], np.cumsum(steps)))
    n = 5
    wanted_delta = rng.uniform(-8.0, 12.0)
    eps_p = E_d[n + 1] - E_d[n] - wanted_delta
    best = {}
    for q in (-1, 0, 1):
        best[q] = min(E_d[nd] - h * eps_p for nd in range(11)
                      for h in range(7) if nd - n - h == q)
    gap = best[1] + best[-1] - 2 * best[0]
    U_n = E_d[n + 1] + E_d[n - 1] - 2 * E_d[n]
    assert abs(gap - max(0.0, min(U_n, wanted_delta))) < 1e-9
    kinds.add("metal" if wanted_delta < 0 else
              "Mott" if U_n < wanted_delta else "transfer")
assert len(kinds) == 3

# Many-body diagonalization without hybridization: gap and place of the hole.
for U in (2.0, 4.5, 8.0):
    for delta in (-10.0, -3.0, 1.0, 5.0, 9.0):
        gap, weight = cluster(4, 2, U, delta, 0.0)
        assert abs(gap - max(0.0, min(U, delta))) < 1e-9
        if delta > 0:
            assert abs(weight - (1.0 if U < delta else 0.0)) < 1e-9

# Weak hybridization: next order is smaller by about (T/energy)^2.
T_small = 0.02
for F, n, U, delta in ((4, 2, 8.0, 5.0), (4, 2, 4.0, 7.0), (6, 2, 4.0, 6.0),
                       (6, 2, 7.0, 4.0)):
    bare = min(U, delta)
    exact_shift = cluster(F, n, U, delta, T_small)[0] - bare
    formula_shift = second_order_gap(F, n, U, delta, T_small) - bare
    assert abs(exact_shift / formula_shift - 1) < 0.01

# At U = Delta the gap falls linearly in T.
for F, n in ((4, 2), (6, 2)):
    T_tiny = 0.002
    slope = (6.0 - cluster(F, n, 6.0, 6.0, T_tiny)[0]) / T_tiny
    assert abs(slope / np.sqrt(F - n + 1) - 1) < 0.01

# Band edges on a spin-polarized ring, and the shifted crossover.
for U, delta, W_d, W_p in ((8.0, 5.0, 1.0, 4.0), (4.0, 6.0, 2.0, 4.0),
                           (5.0, 5.5, 3.0, 1.0), (4.5, 5.0, 1.0, 4.0)):
    addition, d_top, p_top = polarized_edges(U, delta, W_d, W_p)
    assert abs(addition - max(d_top, p_top)
               - band_gap_formula(U, delta, W_d, W_p)) < 1e-9
    U_cross = delta + (W_d - W_p) / 2
    addition, d_top, p_top = polarized_edges(U_cross, delta, W_d, W_p)
    assert abs(d_top - p_top) < 1e-9

# Worked example: rough parameters in the regimes of two real oxides.
cases = {
    "NiO regime": dict(F=4, n=2, U=8.0, delta=5.0, T=2.0, W_d=1.0, W_p=4.0),
    "YVO3 regime": dict(F=6, n=2, U=4.0, delta=6.0, T=1.0, W_d=2.0, W_p=4.0),
}
band_gaps = {}
for name, c in cases.items():
    F, n, U, delta, T = c["F"], c["n"], c["U"], c["delta"], c["T"]
    W_d, W_p = c["W_d"], c["W_p"]
    bare, bare_weight = cluster(F, n, U, delta, 0.0)
    full, full_weight = cluster(F, n, U, delta, T)
    addition, d_top, p_top = polarized_edges(U, delta, W_d, W_p)
    band_gaps[name] = addition - max(d_top, p_top)
    print(f"{name}: F = {F}, n = {n}")
    print(f"  U = {U:.1f} eV, Delta = {delta:.1f} eV, T = {T:.1f} eV")
    print(f"  W_d = {W_d:.1f} eV, W_p = {W_p:.1f} eV")
    print(f"  gap without hybridization = {bare:.2f} eV")
    print(f"  weight of d^(n-1) after removal, T=0: {bare_weight:.2f}")
    print(f"  Mott gap with widths = {addition - d_top:.2f} eV")
    print(f"  charge-transfer gap with widths = {addition - p_top:.2f} eV")
    print(f"  crossover U with widths = {delta + (W_d - W_p) / 2:.2f} eV")
    print(f"  gap with hybridization, diagonalized = {full:.2f} eV")
    print(f"  gap with hybridization, 2nd order = "
          f"{second_order_gap(F, n, U, delta, T):.2f} eV")
    print(f"  weight of d^(n-1) after removal, with T: {full_weight:.2f}")

print("Scan at Delta = 5.0 eV, F = 4, n = 2 (gaps in eV):")
for U in (2.0, 4.0, 5.0, 6.0, 8.0):
    g0 = cluster(4, 2, U, 5.0, 0.0)[0]
    g1, w1 = cluster(4, 2, U, 5.0, 0.5)
    print(f"  U = {U:.1f} eV: T=0 {g0:.2f}, T=0.5 eV {g1:.2f},"
          f" d^(n-1) weight {w1:.2f}")

# Spin background: half-filled six-site ring in its true ground state.
c = cases["YVO3 regime"]
t_ring = c["W_d"] / 4
E0 = ring_energy(6, 3, 3, t_ring, c["U"], 0.0)
ring_gap = (ring_energy(6, 4, 3, t_ring, c["U"], 0.0)
            + ring_energy(6, 3, 2, t_ring, c["U"], 0.0) - 2 * E0)
E_polarized = ring_energy(6, 6, 0, t_ring, c["U"], 0.0)
assert E0 < E_polarized
print(f"six-site ring, U = {c['U']:.1f} eV, W_d = {c['W_d']:.1f} eV:")
print(f"  gap, unpolarized ground state = {ring_gap:.2f} eV")
print(f"  gap, polarized reference = {c['U'] - c['W_d']:.2f} eV")

# Electron-hole attraction, temperature of use, and switching field.
eps_r, d_MO, d_MM = 5.0, 0.21e-9, 0.42e-9
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r)
print(f"relative permittivity (rough) = {eps_r:.1f}")
print(f"attraction at {d_MO * 1e9:.2f} nm (metal-oxygen) = {coulomb / d_MO:.2f} eV")
print(f"attraction at {d_MM * 1e9:.2f} nm (metal-metal) = {coulomb / d_MM:.2f} eV")
temperature = 358.0
kT = const.k * temperature / const.e
smallest = min(band_gaps.values())
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"exp(-gap/2kT) for gap {smallest:.2f} eV = {np.exp(-smallest / (2 * kT)):.1e}")
field = 1.0e8
print(f"field = {field / 1e8:.1f} MV/cm")
print(f"energy drop over {d_MM * 1e9:.2f} nm = {field * d_MM:.3f} eV")
print("no test failed")
```

It prints:

```
NiO regime: F = 4, n = 2
  U = 8.0 eV, Delta = 5.0 eV, T = 2.0 eV
  W_d = 1.0 eV, W_p = 4.0 eV
  gap without hybridization = 5.00 eV
  weight of d^(n-1) after removal, T=0: 0.00
  Mott gap with widths = 7.00 eV
  charge-transfer gap with widths = 2.50 eV
  crossover U with widths = 3.50 eV
  gap with hybridization, diagonalized = 3.66 eV
  gap with hybridization, 2nd order = 0.69 eV
  weight of d^(n-1) after removal, with T: 0.18
YVO3 regime: F = 6, n = 2
  U = 4.0 eV, Delta = 6.0 eV, T = 1.0 eV
  W_d = 2.0 eV, W_p = 4.0 eV
  gap without hybridization = 4.00 eV
  weight of d^(n-1) after removal, T=0: 1.00
  Mott gap with widths = 2.00 eV
  charge-transfer gap with widths = 3.00 eV
  crossover U with widths = 5.00 eV
  gap with hybridization, diagonalized = 3.24 eV
  gap with hybridization, 2nd order = 2.53 eV
  weight of d^(n-1) after removal, with T: 0.60
Scan at Delta = 5.0 eV, F = 4, n = 2 (gaps in eV):
  U = 2.0 eV: T=0 2.00, T=0.5 eV 1.92, d^(n-1) weight 0.93
  U = 4.0 eV: T=0 4.00, T=0.5 eV 3.63, d^(n-1) weight 0.71
  U = 5.0 eV: T=0 5.00, T=0.5 eV 4.22, d^(n-1) weight 0.44
  U = 6.0 eV: T=0 5.00, T=0.5 eV 4.54, d^(n-1) weight 0.21
  U = 8.0 eV: T=0 5.00, T=0.5 eV 4.77, d^(n-1) weight 0.06
six-site ring, U = 4.0 eV, W_d = 2.0 eV:
  gap, unpolarized ground state = 2.68 eV
  gap, polarized reference = 2.00 eV
relative permittivity (rough) = 5.0
attraction at 0.21 nm (metal-oxygen) = 1.37 eV
attraction at 0.42 nm (metal-metal) = 0.69 eV
kT at 358 K = 0.0309 eV
exp(-gap/2kT) for gap 2.00 eV = 8.4e-15
field = 1.0 MV/cm
energy drop over 0.42 nm = 0.042 eV
no test failed
```
